A Fourier fixed-point solver for misfit strain, with laminate validation

**Scaling, symmetry and the form of the answer**

Linear elasticity contains no intrinsic length. If every dimension of a heterogeneous body is doubled, the strain at corresponding points is unchanged. An operator that converts stress into strain must therefore have the dimension of an inverse stiffness and, in Fourier space, can depend on the direction of the wavevector k but not on its magnitude. The solver below rests on such an operator.

For a laminate of cubic crystals stacked along z = [001], symmetry fixes more. Nothing varies in the layer plane, and the fourfold axis and mirror planes exclude shear and make the two in-plane strains equal. Coherent layers share one in-plane strain e. If no mean stress is applied, e must be the misfit times a dimensionless function of stiffness ratios and layer fractions.

**The problem and its conventions**

Let C(x) be the stiffness in a periodic cell and m(x) the misfit, the strain at which the local material is stress-free. Both m and the total strain ε are measured from the unstrained Si lattice. Strains are small, interfaces are coherent, and tension is positive. The equations are

σ = C(ε − m), div σ = 0.

The elastic strain is ε − m. Some components of the mean strain may be prescribed; the mean stress conjugate to each remaining component is zero.

Symmetric tensors are written as six-component vectors, with shear components multiplied by √2, so that the dot product of stress and strain equals σ:ε. A displacement wave with amplitude u produces a strain amplitude proportional to

B(k)u = sym(k⊗u) = (k⊗u + u⊗k)/2.

The factor i from differentiation is absorbed in u. Since u·Bᵀσ = σ:sym(k⊗u) = u·(σk), the transpose gives Bᵀσ = σk. Equilibrium is therefore

B(k)ᵀσ(k) = 0 for k ≠ 0, and Jᵀ⟨σ⟩ = 0,

where the columns of J select the free components of mean strain.

**The Green operator and the iteration**

Choose a uniform, symmetric, positive definite reference stiffness C0. For k ≠ 0 define

G = B(BᵀC0B)⁻¹Bᵀ.

At k = 0 replace B by J; if no mean component is free, set G = 0 there. The inverse exists because B has no null vector. Indeed, if sym(k⊗u) = 0, contracting twice with k gives k²(k·u) = 0. Contracting once then leaves k²u/2 = 0, so u = 0. The outer B and Bᵀ each carry one factor of |k|, and the inverse carries |k|⁻², so the magnitude of k cancels, as the scaling argument requires.

Set P = GC0. Then

P² = B(BᵀC0B)⁻¹(BᵀC0B)(BᵀC0B)⁻¹BᵀC0 = P,

and PB = B. Moreover C0P = C0B(BᵀC0B)⁻¹BᵀC0 is symmetric. Thus P is the orthogonal projector onto admissible strain changes in the inner product ⟨a·C0b⟩, where brackets denote the cell average. Since B(BᵀC0B)⁻¹ has no null vector, Gσ = 0 holds if and only if Bᵀσ = 0. The equilibrium condition becomes the fixed point of

ε′ = ε − Gσ(ε).

The algorithm is as follows.

1. Start from a uniform strain with the prescribed mean components, and zero for the free ones.
2. At each grid point compute σ = C(ε − m).
3. Fourier transform σ, multiply by G(k), and transform back to obtain the step s = Gσ.
4. Replace ε by ε − s and repeat until the error bound derived below is small enough.

An odd number of points in each direction avoids unpaired Fourier modes. On the grid the integrals become point averages, and the projector algebra is unchanged.

**Iteration error**

Let ε* be the solution of the grid equations and d = ε − ε* the error. The start has the correct prescribed mean, so d is admissible and Pd = d. Because the stress error is Cd and Gσ(ε*) = 0,

d′ = d − GCd = P(I − C0⁻¹C)d.

Use the norm ‖d‖ = ⟨d·C0d⟩^½. An orthogonal projection cannot lengthen a vector. The local operator C0⁻¹C is self-adjoint in this inner product, so if λ denotes its eigenvalues,

‖d′‖ ≤ q‖d‖, q = max|1 − λ|.

Convergence is guaranteed if all λ lie strictly between 0 and 2, with q < 1 over the whole medium. The bound does not contain the number of grid points.

For two phases take C0 = (C_A + C_B)/2. Then C_A = C0 + D and C_B = C0 − D, and q is the largest magnitude of an eigenvalue of C0⁻¹D. It is below one because both C0 ± D are positive definite. For aligned cubic crystals the eigenvalues of C are C11 + 2C12, C11 − C12 and 2C44, so q is the largest of |c_A − c_B|/(c_A + c_B) over these three moduli. A void has λ = 0 and q = 1, and this guarantee is lost.

The size of a step also bounds the error that remains. From d = d′ + s,

‖d′‖ ≤ q‖d‖ ≤ q(‖d′‖ + ‖s‖),

and therefore

‖d′‖ ≤ [q/(1 − q)]‖s‖.

A small step alone is not enough when q is near one.

If C0 is too soft, the iteration diverges. Suppose every λ is at least λmin > 2. Since Pd = d,

⟨d·C0d′⟩ = ⟨d·(C0 − C)d⟩ ≤ −(λmin − 1)‖d‖².

The magnitude of the left side is at most ‖d‖‖d′‖, so each step multiplies the error by at least λmin − 1 > 1.

These bounds were tested on a two-dimensional grid of 7 × 9 points in a 20 nm × 15 nm cell. Each point was randomly assigned the Si stiffness or a soft one with C11, C12, C44 = 20, 8, 7 GPa. The stiff phase had misfit components xx, yy, zz, yz, xz, xy = 1.0, 0.5, −0.6, 0.4, −0.3, 0.2 %, and the soft phase had none. A separate calculation solved directly for the nodal displacements, using real-space matrices for the trigonometric derivatives. The two strain fields differed by at most 2.7×10⁻¹⁵. The largest measured error ratio was 0.8357, below q = 0.8391, and the step bound held throughout the 159 steps.

With C0 equal to 0.4 times the soft stiffness, λmin = 2.5 and the guaranteed growth factor is 1.5. The smallest measured factor was about 16. By the inequality above, the growth factor is at least the average of λ − 1 weighted by the local error energy d·C0d. Only an error confined to the soft phase could therefore grow as slowly as 1.5; in the stiff phase λ exceeds 20.

**Exact solution of a laminate**

Let n be the unit layer normal, E the mean strain, and f the volume fraction of a layer. Displacement continuity permits strain jumps of the form sym(a⊗n), so in each layer

ε = E + sym(a⊗n), Σfa = 0.

Write K = B(n)ᵀCB(n) and p = B(n)ᵀC(E − m). The traction t = σn is common to all layers:

t = Ka + p, hence a = K⁻¹(t − p).

Inserting this in Σfa = 0 gives

t = (ΣfK⁻¹)⁻¹ ΣfK⁻¹p,

which determines every a and hence the strain.

For the (001) laminate with zero mean stress, vertical equilibrium makes σ_zz the same in all layers, hence zero. With elastic strains e_xx = e_yy = e − m and e_zz,

0 = C11e_zz + 2C12e_xx, so e_zz = −2(C12/C11)e_xx.

The in-plane stress is

σ_xx = (C11 + C12)e_xx + C12e_zz = Me_xx,
M = C11 + C12 − 2C12²/C11.

Zero mean in-plane stress means ΣfM(e − m) = 0, so

e = ΣfMm/ΣfM.

This is the form anticipated by symmetry. As the Si fraction tends to zero, e tends to the SiGe misfit and Si takes up all of the mismatch. As it tends to one, e tends to zero and the Si is unstrained.

**Why the grid reproduces the laminate**

Place the interfaces midway between grid points, so that the fraction of points in each layer equals its true volume fraction. Sample the exact solution. Its departure from the mean is sym(a⊗n) at each point, with zero average a, and is therefore admissible on the grid. Its traction is the same at every point, so all nonzero Fourier components of the traction vanish. The sampled solution satisfies the grid equations. Since the iteration is a contraction, that solution is unique and the solver must approach it.

The argument needs every nonzero wavevector present to be parallel to n. This also holds for (101) and (111) layers on a cubic cell with equal odd point counts along the varying directions. Such layers were tested with nine points per direction, the stiff and soft phases above in fractions 4/9 and 5/9, and the same shear misfit. The prescribed mean strain was 0.20, −0.10, 0.30, 0.07, 0.05, 0.10 % in the order used above. The largest strain error was about 2×10⁻¹⁷. These tilted cases exercise elements of G that an (001) laminate does not reach.

A laminate therefore tests the mean-strain control, the iteration, and the Green operator for wavevectors along the layer normal. The random medium above tests other directions in the xz plane. Neither test measures discretization error in a general geometry: for the laminate that error is absent once the layer fractions are right, and the random-medium test compares two solutions of the same grid equations.

**A strain-balanced Si/SiGe superlattice**

Take 5 nm of Si and 10 nm of Si0.7Ge0.3. The rough room-temperature inputs are C11, C12, C44 = 166, 64, 80 GPa for Si and lattice parameters of 0.5431 nm for Si and 0.5658 nm for Ge. With 129, 48, 67 GPa for the Ge stiffness, linear alloy interpolation gives 154.9, 59.2, 76.1 GPa for SiGe, and a misfit

m = 0.30(0.5658 − 0.5431)/0.5431 = 1.254 %.

The biaxial moduli are 180.65 GPa for Si and 168.85 GPa for SiGe. With fractions 1/3 and 2/3,

e = 2(168.85)(1.254 %)/(180.65 + 2 × 168.85) = 0.817 %.

This is the elastic in-plane strain of Si, whose misfit is zero. Its vertical strain is −2(64/166)(0.817 %) = −0.630 %, and its stress is 180.65 GPa × 0.00817 = 1.48 GPa. In SiGe the in-plane elastic strain is 0.817 − 1.254 = −0.437 %, the vertical strain is 0.334 %, and the stress is −0.74 GPa. One third of the first stress plus two thirds of the second is zero, as required.

The modulus C11 + 2C12 has the largest relative contrast, and

q = (294.0 − 273.3)/(294.0 + 273.3) = 0.0365.

The solver took nine steps with 3, 15 or 75 points, and its largest strain error was 1.7×10⁻¹⁵ in each case. With 11 points, four fall in Si, a fraction of 0.364 instead of 0.333. The solver then returns the exact answer for the wrong laminate: the Si strain is low by 0.039 percentage points, or about 5 % of its value. More iterations cannot remove this error.

For the second boundary condition, keep the layers the same but fix the in-plane lattice to that of a relaxed Si0.7Ge0.3 buffer. Now e = m. The SiGe layers are unstressed, while Si has strains of 1.254 % in plane and −0.967 % vertically, and a stress of 2.27 GPa.

These strains separate the conduction valleys of the Si channel. In linear deformation-potential theory, a valley along the unit vector v shifts by Ξd tr(e) + Ξu v·ev, where e here denotes the elastic strain tensor. The trace cancels between valleys, leaving

ΔE = E(in-plane valleys) − E(z valleys) = Ξu(e_xx − e_zz).

With a rough Ξu = 9 eV, the balanced case gives 9000 meV × (0.00817 + 0.00630) = 130 meV, and the buffer-clamped case gives 200 meV. The z valleys are lower. Both splittings are several times kT = 26 meV at 300 K, so strain alone strongly favours occupation of the z valleys in a nondegenerate channel.

**Discretization error beyond laminates**

Two geometries in a 60 nm × 15 nm cell show how smoothness matters. In the first, the Ge fraction varies as a product of cosines between 0 and 0.30. Refining from 9 to 27 points per direction changed the strain at shared points by at most 5×10⁻⁹ of the largest strain.

The second is a Si wire along y = [010], 20 nm wide and 5 nm high, embedded in Si0.7Ge0.3. Because the cell is periodic, the wire is one member of an array with gaps of 40 nm across and 10 nm vertically. The mean strain across its width is 0.549, 0.512 and 0.502 % for 9, 27 and 81 points per direction. The last refinement still changes it by 2 %. The exactness found for laminates does not carry over to this geometry. The iteration error is negligible here, and the grid sets the numerical accuracy.

Along the wire the strain is 1.11 %, more than twice its value across the width. Without variation along y, ε_yy is uniform and equals its mean. If the stiffness were also uniform, zero mean stress would give ε_yy = ⟨m⟩ = (8/9)(1.254 %) = 1.115 %; the stiffness contrast lowers this slightly. The mean strains also separate the two in-plane valley pairs by about 9000 meV × (0.01106 − 0.00502) ≈ 54 meV, a splitting absent from the laminate. It depends on the wire direction. For a wire along [110], the usual channel direction, v·ev is the average of the strains across and along the wire for both the [100] and [010] valleys, so they do not split; the strain anisotropy then appears as a shear in the crystal axes.

**Model error and the real channel**

In a Si electron channel grown coherently on a thick relaxed SiGe buffer, the buffer fixes the in-plane lattice, so the buffer-clamped case applies. Patterned devices break the assumption of unlimited lateral extent, and the embedded wire, though computed at zero mean stress and not clamped to a buffer, shows the possible scale: 0.50 % across the channel against 1.11 % along it. The first figure is an average over the cross-section: the local strain across the wire is larger at its centre and falls steeply towards the sidewalls. A wider spacing of the wires, another wire direction, a buffer clamp, a free sidewall or a different surrounding material would give other values.

Several approximations matter far more than the solver tolerance:

- The SiGe lattice parameter lies below the linear rule. A rough bowing of 0.0027 nm × x(1 − x) lowers the misfit by 8 %. At fixed stiffness, the balanced splitting falls in proportion, from 130 to about 119 meV.
- Subtracting strains instead of dividing lattice parameters misstates the SiGe elastic strain by about 1 % at fixed in-plane strain.
- With rough third-order constants C111, C112, C123 = −800, −450, −70 GPa, finite elasticity lowers the balanced Si stress by about 3 % at fixed in-plane strain.
- Heating by 100 K raises the misfit by about 0.8 %, for rough expansion coefficients of 2.6×10⁻⁶ K⁻¹ in Si and 5.9×10⁻⁶ K⁻¹ in Ge.
- Confinement is not an elastic effect, but it changes the valley splitting. For a 5 nm hard-wall well with masses 0.92 and 0.19 of the free-electron mass, the shift would be about 63 meV. This number cannot simply be added to the strain splitting here, because the SiGe barriers are finite and differ between the valleys. In the balanced case, if the same Ξu is used for both materials, the splitting is +130 meV in Si but −69 meV in SiGe, so the barrier is about 200 meV lower for the in-plane valleys than for the z valleys. If the z barrier is 200 meV or less, the in-plane valleys have no well in Si, and the hard-wall model fails for them.

Coherence can also fail. Balance the layer force on a 60° dislocation against the isotropic line tension of s misfit segments. Let b be the Burgers length, ν the Poisson ratio, μ the shear modulus and e the elastic strain magnitude. The layer stress 2μe(1 + ν)/(1 − ν) acts over the thickness h on the Burgers component b cos 60°, giving the force μehb(1 + ν)/(1 − ν). The line tension of one segment is taken as μb²(1 − ν cos²60°)[ln(h/b) + 1]/[4π(1 − ν)]. Equating the force to s line tensions, the critical thickness h satisfies

h = s b(1 − ν/4)[ln(h/b) + 1]/[4π(1 + ν)e].

Take b = a/√2 = 0.384 nm and ν = C12/(C11 + C12) = 0.278 for Si. A buried layer needs s = 2. For the buffer-clamped Si layer this estimate gives h = 17 nm, above its 5 nm thickness. While the layer is growing it has a free surface, s = 1, and the same formula gives about 7 nm, a much thinner margin. The force on the whole clamped stack is set by its elastic strain averaged with the biaxial moduli as weights, which is 1.254 − 0.817 = 0.437 %. The check output calls this weighted value the mean elastic strain; the unweighted mean is 0.418 %. Treated as one film with a free surface, s = 1, it has h = 27 nm, less than two 15 nm periods. This smears the strain over the stack. If the stack starts with Si and the force is counted from the strained Si alone, the same balance is reached at about 19 nm, during growth of the second Si layer. Within this equilibrium estimate, repeated clamped periods are therefore prone to relax even though each Si layer is thin enough. Strain balancing removes the force accumulated over whole periods, at the cost of a smaller Si strain. For coherent growth it requires a substrate or buffer whose in-plane lattice matches the balanced value, not that of relaxed Si0.7Ge0.3. The complete numerical output follows.

Table of computed values

```
Si C11, C12, C44 = 166.0, 64.0, 80.0 GPa
SiGe C11, C12, C44 = 154.9, 59.2, 76.1 GPa
Lattice parameters Si, Ge = 0.5431, 0.5658 nm
Ge fraction = 0.30; Si, SiGe layers = 5.0, 10.0 nm
Misfit of SiGe from Si = 1.2539 %
Biaxial moduli Si, SiGe = 180.65, 168.85 GPa
Si/SiGe contraction bound q = 0.0365
Balanced N=3: steps 9, max strain error 1.7e-15
  max stress error = 2.6e-13 GPa
Balanced N=15: steps 9, max strain error 1.7e-15
  max stress error = 2.6e-13 GPa
Balanced N=75: steps 9, max strain error 1.7e-15
  max stress error = 2.6e-13 GPa
Balanced Si elastic xx, zz = 0.8169, -0.6299 %
Balanced SiGe elastic xx, zz = -0.4370, 0.3340 %
Balanced stress xx Si, SiGe = 1.4758, -0.7379 GPa
Misaligned N=11: Si fraction 0.3636, not 0.3333
  resulting Si xx strain error = -0.0387 %
Buffer-clamped Si xx, zz = 1.2539, -0.9669 %
Buffer-clamped Si stress xx = 2.2652 GPa
Tilted laminate (1, 0, 1): max strain error 1.7e-17
Tilted laminate (1, 1, 1): max strain error 1.9e-17
Random medium: max difference from dense solve = 2.7e-15
High-contrast q = 0.8391, largest measured = 0.8357
High-contrast steps = 159
Too-soft C0: growth bound 1.500, measured 16.134
Smooth alloy: relative change N=9 to 27 = 4.8e-09
Si wire 20 nm x 5 nm in SiGe cell 60 nm x 15 nm
  N=9: mean strain across wire xx = 0.5492 %
  N=27: mean strain across wire xx = 0.5119 %
  N=81: mean strain across wire xx = 0.5019 %
  N=81: along yy, vertical zz = 1.1060, -0.2393 %
Deformation potential = 9.0 eV; kT at 300 K = 25.85 meV
Valley splitting balanced = 130.2 meV
Valley splitting clamped = 199.9 meV
Neglected hard-wall valley shift = 62.8 meV
Neglected lattice bowing: misfit change = -8.3 %
Linearized misfit: SiGe strain change = -1.24 %
Heating by 100 K: misfit change = 0.79 %
Nonlinear elasticity: Si stress change = -2.55 %
Clamped buried Si critical thickness = 17.0 nm
Clamped stack mean elastic strain = 0.4370 %
Clamped stack critical thickness = 26.7 nm
```
